# Why AlScN switches a large polarization despite small zinc-blende-referenced values

## Symmetry fixes the scale

A polarization is a charge per area. For a crystal stacked along \(c\), with in-plane cell area \(A\), its natural unit is \(e/A\), where \(e>0\) is the elementary charge. For in-plane lattice constant \(a=0.325\) nm,

\[
A=\frac{\sqrt3}{2}a^2,\qquad \frac eA=175.2\ \mu\mathrm{C/cm^2}.
\]

A remanent polarization near 1 C/m², or 100 μC/cm², is thus an ordinary fraction of this unit. What needs explaining is the smallness of the zinc-blende-referenced value.

Moving one charge \(e\) in every cell by a lattice vector \(\mathbf R\) leaves the bulk unchanged but changes the dipole per volume by \(e\mathbf R/\Omega\), where \(\Omega\) is the cell volume. Formal bulk polarization is therefore a set of values with this spacing. Symmetry must preserve the set, not each member.

For zinc blende with cubic constant \(a_0\), take

\[
\mathbf a_1=\tfrac{a_0}{2}(0,1,1),\quad
\mathbf a_2=\tfrac{a_0}{2}(1,0,1),\quad
\mathbf a_3=\tfrac{a_0}{2}(1,1,0).
\]

The threefold rotation about [111] permutes these vectors, so a member of the set can be written

\[
\mathbf P=\frac e\Omega x(\mathbf a_1+\mathbf a_2+\mathbf a_3)
=\frac e\Omega x a_0(1,1,1).
\]

A twofold rotation about \(z\) changes \((1,1,1)\) to \((-1,-1,1)\). The two polarizations differ by

\[
\frac e\Omega 2xa_0(1,1,0)=\frac e\Omega 4x\mathbf a_3 .
\]

This must be an allowed shift, so \(4x\) is an integer. Along [111], the layer spacing is \(d=a_0/\sqrt3\) and \(\Omega=Ad\). Since \((1,1,1)a_0\) has length \(\sqrt3a_0=3d\), the component is \(P=3xe/A\). Zinc blende can therefore have formal values \(0,\frac14,\frac12,\frac34\), in units of \(e/A\) and modulo one. Symmetry does not require zero.

## What a switching circuit measures

Keep the macroscopic field at zero and let the structure change slowly along an insulating path labelled by \(\lambda\). The circuit measures \(\Delta P=\int j\,dt\). Let \(|n\rangle\) be the cell-periodic part of an occupied Bloch state with energy \(E_n\) and wave number \(k\) along \(c\). Choose its phase so that \(\langle n|\partial_\lambda n\rangle=0\) locally. To first order in \(\dot\lambda\), the Schrödinger equation gives the correction

\[
|\delta n\rangle=i\hbar\dot\lambda\sum_{m\ne n}
\frac{|m\rangle\langle m|\partial_\lambda n\rangle}{E_m-E_n}.
\]

The velocity operator is \(\hbar^{-1}\partial_kH\), and differentiating the eigenvalue equation gives \(\langle n|\partial_kH|m\rangle=(E_n-E_m)\langle\partial_k n|m\rangle\). The energy denominators cancel:

\[
v_n=\frac2\hbar\mathrm{Re}\langle n|\partial_kH|\delta n\rangle
=2\dot\lambda\,\mathrm{Im}\langle\partial_k n|\partial_\lambda n\rangle .
\]

Terms with both states occupied cancel in the sum over bands. The ordinary velocity \(\hbar^{-1}\partial_kE_n\) averages to zero over the Brillouin zone. With \(\mathcal A_k=i\langle n|\partial_k n\rangle\) and \(\mathcal A_\lambda=i\langle n|\partial_\lambda n\rangle\),

\[
v_n=\dot\lambda(\partial_\lambda\mathcal A_k-\partial_k\mathcal A_\lambda).
\]

This combination does not depend on the phase choice. In a gauge periodic across the zone, the second term integrates to zero. The mean electron position therefore moves as

\[
\bar z_n=\frac{c}{2\pi}\oint\mathcal A_k\,dk,
\]

averaged over the transverse wave numbers. For an isolated orbital centred at \(\tau\), this expression gives \(\bar z=\tau\), which fixes its origin. Including both spins and ion cores of charge \(Z_Ie\),

\[
P=\frac{e}{Ac}\left(\sum_I Z_Iz_I-2\sum_n\bar z_n\right)\quad
\text{modulo }\frac eA .
\]

Following \(P\) continuously along the path removes the ambiguity from its change.

## The planar zero

Choose [0001] as the direction from a metal atom to the nitrogen above it on the axial bond. The wurtzite cell has metals at heights \(0,c/2\) and nitrogens at \(uc,(1/2+u)c\). Reflection through the lower metal plane takes \(u\) to \(1-u\), modulo lattice translations. At \(u=1/2\), metals and nitrogens share planes and the structure is its own mirror image.

The second half of the path \(u\to1/2\to1-u\) is the mirror image of the first half traversed backwards. Reflection and reversal each change the sign of the transferred charge, so the halves contribute equally. Hence

\[
P_r=\frac{P(u)-P(1-u)}2=P(u)-P(1/2).
\]

The planar structure is the reference that corresponds to a hysteresis loop. Real switching need not pass uniformly through it. Any insulating path with the same endpoints gives the same charge modulo \(e/A\), and the same charge outright if it can be deformed into this path without closing the gap.

## First contribution: ionic displacement

Assign all four valence electron pairs to nitrogen. Its core charge \(+5e\) and eight electrons then make \(-3e\); the metal has \(+3e\), whether it is Al or Sc. Going from \(u\) to \(1/2\), each of the two nitrogens rises by \((1/2-u)c\), so

\[
P(1/2)-P(u)=\frac{2(-3e)(1/2-u)c}{Ac}
=-\frac{6e}{A}\left(\frac12-u\right).
\]

Reversing the sign gives

\[
P_{\rm ion}=\frac{6e}{A}\left(\frac12-u\right).
\]

It vanishes at \(u=1/2\), as it must. For the rough alloy value \(u=0.390\),

\[
P_{\rm ion}=6(0.110)(175.2)=115.6\ \mu\mathrm{C/cm^2}.
\]

This contribution alone already has the size of the switched polarization. It is large because three charges per formula unit move by 11% of \(c\).

## Second contribution: covalent displacement

The electron pairs are not centred on nitrogen. Let \(S\) be the sum of the upward displacements of the four pair centres from their nitrogen. With two nitrogens per cell and two electrons per pair,

\[
P_{\rm cov}=-\frac{4eS}{Ac}.
\]

At \(u=1/2\) mirror symmetry makes \(S=0\), so no reference term has to be subtracted.

A simple estimate near the tetrahedral structure places every pair a fraction \(f\) of the way to its metal neighbour. The axial metal lies \(uc\) below nitrogen and the other three lie \((1/2-u)c\) above it. Thus

\[
S=f\left[-uc+3\left(\frac12-u\right)c\right]
=fc\left(\frac32-4u\right),
\]

\[
P_{\rm cov}=\frac{16fe}{A}\left(u-\frac38\right).
\]

With equal fractions the shifts cancel at \(u=3/8\), and at larger \(u\) they add a positive correction to the ionic term. Equal fractions are reasonable when the four bonds have nearly equal lengths, as in the alloy geometry used below: 0.195 nm for the axial bond and 0.196 nm for the other three. If \(u\) changes while \(c/a\) stays fixed, the lengths separate and the estimate no longer holds.

The worked model has one \(s\) and three \(p\) orbitals per atom, with metal–nitrogen hopping only. The metal \(s,p\) levels are 6 and 12 eV; those of nitrogen are \(-12\) and 0 eV. At a distance of 0.19 nm the \(ss,sp,pp\sigma,pp\pi\) hoppings are \(-2,2.5,3.5,-0.9\) eV. They fall as inverse distance squared, with a smooth cutoff near 0.28 nm. These are round parameters, not fitted to AlScN. One average trivalent metal replaces Al and Sc; Sc \(d\) orbitals and dipoles within an atom are omitted.

For \(c=0.500\) nm the Berry phases give \(P_r=0.6885\,e/A\), or 120.6 μC/cm². The covalent contribution is

\[
P_{\rm cov}=120.6-115.6=5.0\ \mu\mathrm{C/cm^2}.
\]

Covalency changes the ionic estimate by about 4% here. This small term depends on the hopping range: with the cutoff at 0.32 nm it is 2.4 μC/cm² and at 0.36 nm it is 0.3 μC/cm², so \(P_r\) moves by 2 to 4%. Integrating the linear-response current from \(u\) to the planar structure, without using Berry phases, also gives \(0.6885\,e/A\).

The estimate with equal \(f\) would need \(0.0285=16f(0.015)\), hence \(f\approx0.12\). If \(f\) stayed constant during a displacement, the local effective charge \(-(A/2)\,dP/du\) would be \((3-8f)e\approx2.0e\). The model gives \(2.99e\), taken as a finite difference from \(u=0.390\) to \(0.395\). A constant, equal \(f\) fitted to the static shift therefore does not describe the response. In the model, as \(u\) grows, the fraction falls along the axial bond, which lengthens, and rises along the other three, which shorten. Averaged from \(u\) to the planar structure, the effective charge is

\[
\frac{0.6885}{2(0.110)}e=3.13e .
\]

## Third contribution: the zinc-blende subtraction

In zinc blende, put the metal at height 0 and nitrogen at \(3d/4\). The ionic charges give

\[
P=-\frac{3e(3d/4)}{Ad}=-\frac{9e}{4A},
\]

and adding the allowed shift \(3e/A\) gives

\[
P_{\rm zb}=\frac{3e}{4A}.
\]

Covalency cannot alter this value while the gap stays open and the symmetry is kept: the allowed values are discrete, and a continuous change cannot jump between them. Two models test this. The second is more covalent, with metal levels 3 and 8 eV and hoppings \(-2.5,3,4.2,-1.1\) eV. Both give 0.7500 modulo one.

The branch \(3/4\), rather than \(-1/4\), matches the wurtzite path that starts from the planar zero. Ideal wurtzite, with \(u=3/8\) and \(c/a=\sqrt{8/3}\), has the same nearest-neighbour tetrahedra as zinc blende but a different stacking. Its switching path gives \(P_r=0.7501\,e/A\). In this model, stacking alone hardly changes the polarization: the difference from \(3/4\) is one unit in the last printed digit. This follows from the short hopping range, which leaves little beyond the nearest-neighbour tetrahedra to distinguish the two stackings. With the cutoff moved to 0.36 nm the difference becomes about \(-2.5\) μC/cm². The model also omits the long-range ionic field, which vanishes at a zinc-blende site but not in ideal wurtzite (about 0.6 V/nm per unit ionic charge at nitrogen), and the dipoles it induces. In a real wurtzite, stacking can therefore contribute a few μC/cm².

The usual referenced value is therefore

\[
\Delta P_{\rm zb}=P_r-\frac{3e}{4A}.
\]

For nearly equal bond lengths, combining the ionic term with the simple covalent estimate shows why it is small:

\[
\Delta P_{\rm zb}\simeq
\frac eA\left[6\left(\frac12-u\right)-\frac34
+16f\left(u-\frac38\right)\right]
=-\frac{e}{A}(6-16f)\left(u-\frac38\right).
\]

The last step uses \(6/2-3/4=9/4=6(3/8)\). Within this nearest-neighbour estimate the referenced value measures departure from the ideal tetrahedron, whereas \(P_r\) measures departure from the planar structure; in a real crystal the stacking term adds to the referenced value. For the alloy geometry,

\[
\Delta P_{\rm zb}=120.6-131.4=-10.8\ \mu\mathrm{C/cm^2}.
\]

It even has the opposite sign to \(P_r\). The magnitude ratio is 11.2, but this is no universal factor: it grows without limit as \(\Delta P_{\rm zb}\) approaches zero.

Reversing the crystal reverses the matching zinc-blende reference as well. The switched charge is

\[
2P_r=2\left(\frac{3e}{4A}+\Delta P_{\rm zb}\right)
=2(131.4-10.8)=241.2\ \mu\mathrm{C/cm^2}.
\]

Keeping only \(2|\Delta P_{\rm zb}|=21.5\) μC/cm² omits the charge transferred between the two oppositely oriented references, and also loses the minus sign of \(\Delta P_{\rm zb}\).

## Why the small value still serves at interfaces

Consider two trivalent-metal nitrides of the same orientation, grown coherently with common \(A\). Let both be insulating, with neutral bilayers continuing across the interface and no added charge there. Ordinary dipole electrostatics gives the bound sheet charge of the zero-field polarizations, before the layers respond to the field it creates, lower layer minus upper:

\[
\sigma=P_1-P_2
=\left(\frac{3e}{4A}+\Delta P_1\right)
-\left(\frac{3e}{4A}+\Delta P_2\right)
=\Delta P_1-\Delta P_2 .
\]

The large terms cancel because both layers point the same way. In switching they add, because the two states point in opposite ways. This use of \(\Delta P\) requires its reference to be a cubic crystal with the actual in-plane area of the strained layer. A zinc-blende crystal strained to that area is in general no longer cubic, and symmetry then no longer fixes its value at \(3e/(4A)\).

For general valence charges \(\pm Qe\), the ionic argument gives \(2Qe(1/2-u)/A\), hence \(Qe/(4A)\) at \(u=3/8\). The large nitride value thus reflects \(Q=3\) and a small cell area.

## What scandium changes

The same orbital model in a rough AlN geometry, \(a=0.311\) nm, \(c=0.498\) nm and \(u=0.382\), gives \(P_r=137.3\) μC/cm² and \(\Delta P_{\rm zb}=-6.1\) μC/cm². Their difference, the formal term, is about 143 μC/cm². Going to the alloy geometry lowers this term by about 12 μC/cm² through the larger area and makes \(\Delta P_{\rm zb}\) more negative by about 5 μC/cm². Together they account for the fall of about 17 μC/cm².

In this comparison of geometries at fixed orbital parameters, scandium does not create the large polarization; it slightly reduces it. Its practical role is to lower the field needed for reversal relative to breakdown. That is an observed property of the films, not a result of this calculation.

## Weighing the corrections for a film

Take a film 100 nm thick with rough device values: coercive field 4 MV/cm, breakdown field 6 MV/cm and relative permittivity 15. The margin to breakdown is a factor of 1.5. The corrections compare with \(P_r=120.6\) μC/cm² as follows.

- **Structure.** Raising \(u\) by 0.005 changes \(P_r\) by \(-5.2\) μC/cm². An in-plane strain of 0.5%, with \(c\) and \(u\) fixed, changes it by \(-0.8\) μC/cm².
- **Bonding.** The more covalent model gives 124.5 μC/cm², an increase of 3.9.
- **Incomplete reversal.** If 5% of the area never switches, the apparent \(P_r\) falls by 6.0 μC/cm².
- **Dielectric response.** At the coercive field \(E\) the linear polarization \(\varepsilon_0(\varepsilon_r-1)E\) adds 5.0 μC/cm². It vanishes at zero field and is not remanent.
- **Leakage.** A current of 0.1 A/cm² during a 10 μs pulse adds 1.0 μC/cm² to the switched charge \(2P_r\), and so 0.5 μC/cm² to the apparent \(P_r\). Tunnelling through an assumed 2 eV barrier with mass \(0.30\,m_e\) adds about \(10^{-3}\) μC/cm², without image-charge lowering of the barrier. This figure depends exponentially on the barrier: at 1.5 eV the same estimate exceeds 10 μC/cm², so tunnelling is negligible only if the barrier is high enough.
- **Electrodes.** A total effective screening length of 0.02 nm gives a depolarizing field of 0.27 MV/cm, about 7% of the coercive field.
- **Temperature.** A pyroelectric coefficient of 10 μC/(m² K) gives a change of 0.1 μC/cm² over 100 K.

Measured remanent polarizations of films with about 30% scandium are roughly 100 μC/cm², so the model lies high by something like a fifth. Assumptions open to question in real films include the single value of \(u\), the average metal and complete reversal. The listed shifts for \(u\) and for unswitched area would together bring the result to roughly 110 μC/cm². This shows their weight; it does not identify the cause of the difference. The assumed fields are typical in size, but both vary with composition, thickness, electrodes and pulse duration.

Real reversal proceeds through nucleation and domain walls. As a test of path independence, one nitrogen layer was moved ahead of the other by up to \(0.06c\), while \(a\) expanded by up to 3% and returned. The endpoints are the same, so the result could differ from that of the uniform path only by a multiple of \(e/A\); it did not. The smallest direct gaps sampled were 6.95 eV on the uniform path and 7.20 eV on the distorted one. The gaps between the highest filled and lowest empty level anywhere in the zone are slightly smaller, about 6.9 and 7.0 eV. These gaps belong to the round model, not to AlScN; the argument needs the filled and empty bands to stay separated in energy across the whole zone, not a gap of a particular size. If a real path became metallic, free carriers could add charge and the bulk polarization change would no longer fix the measured current. The numerical output follows.

## Calculated quantities

```
ROUND MODEL, ROUGH Al0.7Sc0.3N GEOMETRY
a = 0.325 nm; c = 0.500 nm; u = 0.390
Charge unit e/A = 175.2 uC/cm2
Formal zinc-blende term 3e/(4A) = 131.4 uC/cm2
Ionic estimate of P_r = 115.6 uC/cm2
Berry-phase P_r = 120.6 uC/cm2
Berry-phase P_r = 1.206 C/m2
Switched charge 2P_r = 241.2 uC/cm2
Zinc-blende-referenced value = -10.8 uC/cm2
P_r / |referenced value| = 11.2
Wrong switched charge 2|dP_zb| = 21.5 uC/cm2
Smallest direct gap on path = 6.95 eV
Smallest direct gap on distorted path = 7.20 eV
Local effective charge = 2.99 e
Path-averaged effective charge = 3.13 e
TESTED REDUCED POLARIZATIONS (units e/A)
Zinc blende, ionic model, modulo 1 = 0.7500
Zinc blende, covalent model, modulo 1 = 0.7500
Ideal wurtzite P_r = 0.7501
Alloy P_r from Berry phase = 0.6885
Alloy P_r from adiabatic current = 0.6885
SAME MODEL, ROUGH AlN GEOMETRY
a = 0.311 nm; c = 0.498 nm; u = 0.382
AlN-geometry P_r = 137.3 uC/cm2
AlN-geometry dP_zb = -6.1 uC/cm2
SENSITIVITY AND NEGLECTED EFFECTS, ROUGH DEVICE INPUTS
P_r in more covalent model = 124.5 uC/cm2
Change of P_r for u + 0.005 = -5.2 uC/cm2
Change for 0.5% in-plane strain = -0.81 uC/cm2
Film thickness = 100 nm
Coercive field = 4.0 MV/cm
Breakdown field = 6.0 MV/cm
Breakdown / coercive field = 1.50
Relative permittivity = 15
Linear dielectric charge at coercive field = 4.96 uC/cm2
Leakage = 0.10 A/cm2; pulse = 10 us
Leakage charge = 1.00 uC/cm2
Tunnel barrier = 2.0 eV; mass = 0.30 m_e
Tunnelling charge per pulse = 1.33e-03 uC/cm2
Total effective screening length = 0.020 nm
Depolarizing field estimate = 0.27 MV/cm
Pyroelectric coefficient size = 10 uC/(m2 K)
Thermal change for 100 K = 0.10 uC/cm2
P_r loss for 5% unswitched area = 6.0 uC/cm2
```
